# Fringe Shift with Defocus in Nontelecentric Two-Beam Imaging: a program that tests the result

```python
"""
Result under test: two coherent plane waves at signed angles theta1, theta2
from the axis z (z along propagation) form fringes that move sideways by
    dx/dz = tan((theta1 + theta2)/2)
when the observation plane is moved along z.

Symbols: x lateral position, z defocus, pitch = lateral fringe period,
pupil coordinate = index * sin(angle), offset = common displacement of the
two orders in pupil coordinates. Lengths in the example are in nm.
Fringe centres are found from computed intensities, not from phases.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.signal import find_peaks
from scipy.special import j1


def fringe_centre(profile, pitch, guess=0.0):
    """Bright-fringe centre: equal intensity a quarter pitch to each side."""
    def imbalance(x):
        left, right = profile(np.array([x - pitch / 4, x + pitch / 4]))
        return right - left
    return brentq(imbalance, guess - pitch / 4, guess + pitch / 4,
                  xtol=1e-13)


# ---------- general law, vector fields, wavelength in the medium = 1 -------
def vector_intensity(x, z, angles, polarization, amplitudes=(1.0, 0.6)):
    total = np.zeros((3,) + np.shape(x), dtype=complex)
    for angle, amplitude, phase in zip(angles, amplitudes, (0.7, 0.0)):
        s, c = np.sin(angle), np.cos(angle)
        direction = (0, 1, 0) if polarization == "TE" else (c, 0, -s)
        wave = amplitude * np.exp(1j * (2 * np.pi * (s * x + c * z) + phase))
        for i in range(3):
            total[i] += direction[i] * wave
    return np.sum(np.abs(total) ** 2, axis=0)


angle_pairs = [(20, -35), (60, 10), (-70, -15), (75, 62), (30, -30), (70, -50)]
worst_slope_error = 0.0
for pair in angle_pairs:
    angles = np.radians(pair)
    t1, t2 = angles
    pitch_law = 1 / abs(np.sin(t1) - np.sin(t2))
    for pol in ("TE", "TM"):
        grid = np.linspace(0, 5 * pitch_law, 5001)
        values = vector_intensity(grid, 0.0, angles, pol)
        peaks = grid[find_peaks(values)[0]]
        assert abs(np.mean(np.diff(peaks)) / pitch_law - 1) < 3e-3

        contrast = (values.max() - values.min()) / (values.max() + values.min())
        overlap = 1.0 if pol == "TE" else abs(np.cos(t1 - t2))
        assert abs(contrast - overlap * 2 * 0.6 / (1 + 0.36)) < 1e-4

        dz = 0.02
        start = fringe_centre(
            lambda x: vector_intensity(x, 0.0, angles, pol),
            pitch_law, peaks[1])
        end = fringe_centre(
            lambda x: vector_intensity(x, dz, angles, pol),
            pitch_law, start)
        error = abs((end - start) / dz - np.tan((t1 + t2) / 2))
        worst_slope_error = max(worst_slope_error, error)
        assert error < 1e-7

        # a fringe runs along the sum of the two wave vectors
        steps = np.linspace(0, 8, 50)
        along = vector_intensity(start + steps * (np.sin(t1) + np.sin(t2)),
                                 steps * (np.cos(t1) + np.cos(t2)),
                                 angles, pol)
        assert np.ptp(along) < 1e-10

# ---------- immersion lithography example (rough typical values) -----------
wavelength, n_water, aperture = 193.0, 1.44, 1.35
pitch, offset, defocus = 90.0, 0.02, 50.0
half_order = wavelength / (2 * pitch)
k0 = 2 * np.pi / wavelength


def aerial_image(x, z, period, sx, sy=0.0, weight=1.0, odd_error=0.0):
    """Sum of intensities over source points; equal lines and spaces."""
    sx = np.atleast_1d(np.asarray(sx, dtype=float))
    sy = np.zeros_like(sx) + sy
    weight = np.zeros_like(sx) + weight
    x = np.atleast_1d(x)[:, None]
    field = np.zeros((x.shape[0], sx.size), dtype=complex)
    for order in range(-3, 4):
        px = sx + order * wavelength / period
        passed = px**2 + sy**2 <= aperture**2
        pz = np.sqrt(np.maximum(n_water**2 - px**2 - sy**2, 0))
        path = px * x + pz * z + odd_error * np.sign(px)
        field += passed * 0.5 * np.sinc(order / 2) * np.exp(1j * k0 * path)
    return np.abs(field) ** 2 @ weight


def image_shift(z, period, *source, **options):
    return fringe_centre(
        lambda x: aerial_image(x, z, period, *source, **options), period)


def modulation(z, period, *source):
    x = np.arange(16) * period / 16
    values = aerial_image(x, z, period, *source)
    harmonic = np.mean(values * np.exp(-2j * np.pi * x / period))
    return 2 * abs(harmonic) / np.mean(values)


pupil_1, pupil_2 = half_order + offset, -half_order + offset
theta1, theta2 = np.arcsin(np.array([pupil_1, pupil_2]) / n_water)
slope = np.tan((theta1 + theta2) / 2)
ray_mean = (np.tan(theta1) + np.tan(theta2)) / 2
small_offset_slope = offset / np.sqrt(n_water**2 - half_order**2)
next_order = abs(pupil_1 - 2 * wavelength / pitch)
assert next_order > aperture and max(abs(pupil_1), abs(pupil_2)) < aperture

dipole = np.array([half_order + offset, -half_order + offset])
table = []
for z in (-50.0, 25.0, 50.0, 100.0):
    measured = image_shift(z, pitch, dipole)
    assert abs(measured - z * slope) < 1e-8
    table.append((z, measured, z * slope))
shift = image_shift(defocus, pitch, dipole)
measured_slope = shift / defocus
assert abs(small_offset_slope / measured_slope - 1) < 2e-3
assert ray_mean / measured_slope > 2
centred = np.array([half_order, -half_order])
assert abs(image_shift(defocus, pitch, centred)) < 1e-9

# ---------- poles set for one pitch, mask with another pitch ---------------
other_pitch = 100.0
pair_angles = np.arcsin(
    np.array([half_order, half_order - wavelength / other_pitch]) / n_water)
other_slope = np.tan(pair_angles.sum() / 2)
one_pole_shift = image_shift(defocus, other_pitch, half_order)
assert abs(one_pole_shift - defocus * other_slope) < 1e-8
balanced_shift = image_shift(defocus, other_pitch, centred)
assert abs(balanced_shift) < 1e-9
phase = 2 * np.pi * defocus * other_slope / other_pitch
balanced_contrast = (modulation(defocus, other_pitch, centred)
                     / modulation(0.0, other_pitch, centred))
assert abs(balanced_contrast - np.cos(phase)) < 1e-9
powers = np.array([0.525, 0.475])
unbalanced_shift = image_shift(defocus, other_pitch, centred, 0.0, powers)
predicted = (other_pitch / (2 * np.pi)
             * np.arctan((powers[0] - powers[1]) * np.tan(phase)))
assert abs(unbalanced_shift - predicted) < 1e-8

# ---------- neglected effect: finite pole size -----------------------------
# Order amplitudes are taken as independent of direction. The obliquity factor
# of a high-aperture lens can alter the small change of shift by its own size.
pole_radius = 0.10
cells = (np.arange(61) + 0.5) / 61 * 2 - 1
u, v = np.meshgrid(cells, cells)
disc = u**2 + v**2 <= 1
u, v = pole_radius * u[disc], pole_radius * v[disc]
pole = (half_order + offset + u, v, 1 / u.size)
pole_shift = image_shift(defocus, pitch, *pole)
pole_contrast = modulation(defocus, pitch, *pole) / modulation(0, pitch, *pole)
a = (2 * np.pi * defocus * pole_radius
     / (pitch * np.sqrt(n_water**2 - half_order**2)))
pole_contrast_law = 2 * j1(a) / a
# the law keeps only the linear dependence of tilt on pupil offset
assert abs(pole_contrast - pole_contrast_law) < 2e-3

# ---------- neglected effect: odd lens aberration --------------------------
odd_error = 0.5
odd_at_focus = image_shift(0.0, pitch, dipole, odd_error=odd_error)
odd_defocused = image_shift(defocus, pitch, dipole, odd_error=odd_error)
assert abs(odd_at_focus + 2 * odd_error * pitch / wavelength) < 1e-8
assert abs(odd_defocused - odd_at_focus - shift) < 1e-8

# ---------- neglected effects: resist and substrate reflection -------------
n_resist, thickness, reflection = 1.70 + 0.02j, 80.0, 0.1


def resist_centre(depth, r):
    def profile(x):
        field = 0
        for p in (pupil_1, pupil_2):
            kz = k0 * np.sqrt(n_resist**2 - p**2)
            down = np.exp(1j * kz * depth)
            up = r * np.exp(1j * kz * (2 * thickness - depth))
            field = field + np.exp(1j * k0 * p * x) * (down + up)
        return np.abs(field) ** 2
    return fringe_centre(profile, pitch)


resist_angles = np.arcsin(np.array([pupil_1, pupil_2]) / n_resist.real)
resist_slope = np.tan(resist_angles.sum() / 2)
resist_lean = resist_centre(thickness, 0.0)
# weak absorption alters the real part of kz only at second order
assert abs(resist_lean / (thickness * resist_slope) - 1) < 3e-3
ripple = max(
    abs(resist_centre(d, reflection * np.exp(1j * q)) - resist_centre(d, 0.0))
    for d in np.linspace(0, thickness, 17)
    for q in np.linspace(0, 2 * np.pi, 24, endpoint=False))

# ---------- printed numbers ------------------------------------------------
print(f"General test: angle pairs x polarizations = {2 * len(angle_pairs)}")
print(f"General test: largest slope error = {worst_slope_error:.1e}")
print(f"Wavelength = {wavelength:.0f} nm, water index = {n_water:.2f}")
print(f"Numerical aperture = {aperture:.2f}, pitch = {pitch:.0f} nm")
print(f"Pupil offset = {offset:.3f}, defocus = {defocus:.0f} nm")
print(f"Half order spacing in pupil = {half_order:.4f}")
print(f"Pupil coordinates of orders = {pupil_1:.4f}, {pupil_2:.4f}")
print(f"Next order at |pupil coordinate| = {next_order:.3f} (blocked)")
print(f"theta1 = {np.degrees(theta1):.3f} deg")
print(f"theta2 = {np.degrees(theta2):.3f} deg")
print(f"Mean angle = {np.degrees((theta1 + theta2) / 2):.4f} deg")
print(f"Slope from law = {slope:.5f} nm/nm")
print(f"Slope from image = {measured_slope:.5f} nm/nm")
print(f"Slope from image = {1000 * measured_slope:.2f} nm/um")
print(f"Small-offset slope = {small_offset_slope:.5f} nm/nm")
print(f"Mean of ray tangents (wrong rule) = {ray_mean:.5f} nm/nm")
for z, measured, law in table:
    print(f"Defocus {z:.0f} nm: image {measured:.4f} nm, law {law:.4f} nm")
print(f"Mismatched pitch = {other_pitch:.0f} nm")
print(f"  slope for one pole = {other_slope:.5f} nm/nm")
print(f"  shift, one pole = {one_pole_shift:.3f} nm")
print(f"  shift, balanced poles = {abs(balanced_shift):.3f} nm")
print(f"  contrast factor, balanced poles = {balanced_contrast:.4f}")
print(f"  pole power fractions = {powers[0]:.3f}, {powers[1]:.3f}")
print(f"  shift, unbalanced poles = {unbalanced_shift:.3f} nm")
print(f"Finite pole radius (pupil units) = {pole_radius:.2f}")
print(f"  shift = {pole_shift:.4f} nm")
print(f"  change from point pole = {pole_shift - shift:.4f} nm")
print(f"  contrast factor, image = {pole_contrast:.4f}")
print(f"  contrast factor, Bessel law = {pole_contrast_law:.4f}")
print(f"Odd wavefront error = {odd_error:.1f} nm")
print(f"  shift at focus = {odd_at_focus:.3f} nm")
print(f"  shift at {defocus:.0f} nm defocus = {odd_defocused:.3f} nm")
print(f"Resist index = {n_resist.real:.2f} + {n_resist.imag:.2f}i")
print(f"Resist thickness = {thickness:.0f} nm")
print(f"  fringe slope in resist = {resist_slope:.5f} nm/nm")
print(f"  lean from top to bottom = {resist_lean:.3f} nm")
print(f"Substrate reflection amplitude = {reflection:.2f}")
print(f"  largest change of fringe centre (TE, one bounce) = {ripple:.3f} nm")
print(f"TM overlap in water = {np.cos(theta1 - theta2):.3f}")
print(f"TM overlap in resist = {np.cos(np.subtract(*resist_angles)):.3f}")
print("all good")
```

It prints:

```
General test: angle pairs x polarizations = 12
General test: largest slope error = 3.3e-12
Wavelength = 193 nm, water index = 1.44
Numerical aperture = 1.35, pitch = 90 nm
Pupil offset = 0.020, defocus = 50 nm
Half order spacing in pupil = 1.0722
Pupil coordinates of orders = 1.0922, -1.0522
Next order at |pupil coordinate| = 3.197 (blocked)
theta1 = 49.331 deg
theta2 = -46.946 deg
Mean angle = 1.1926 deg
Slope from law = 0.02082 nm/nm
Slope from image = 0.02082 nm/nm
Slope from image = 20.82 nm/um
Small-offset slope = 0.02081 nm/nm
Mean of ray tangents (wrong rule) = 0.04677 nm/nm
Defocus -50 nm: image -1.0409 nm, law -1.0409 nm
Defocus 25 nm: image 0.5204 nm, law 0.5204 nm
Defocus 50 nm: image 1.0409 nm, law 1.0409 nm
Defocus 100 nm: image 2.0817 nm, law 2.0817 nm
Mismatched pitch = 100 nm
  slope for one pole = 0.10126 nm/nm
  shift, one pole = 5.063 nm
  shift, balanced poles = 0.000 nm
  contrast factor, balanced poles = 0.9498
  pole power fractions = 0.525, 0.475
  shift, unbalanced poles = 0.262 nm
Finite pole radius (pupil units) = 0.10
  shift = 1.0520 nm
  change from point pole = 0.0111 nm
  contrast factor, image = 0.9833
  contrast factor, Bessel law = 0.9836
Odd wavefront error = 0.5 nm
  shift at focus = -0.466 nm
  shift at 50 nm defocus = 0.575 nm
Resist index = 1.70 + 0.02i
Resist thickness = 80 nm
  fringe slope in resist = 0.01516 nm/nm
  lean from top to bottom = 1.213 nm
Substrate reflection amplitude = 0.10
  largest change of fringe centre (TE, one bounce) = 0.232 nm
TM overlap in water = -0.109
TM overlap in resist = 0.204
all good
```
